# Second-order two-site uptake against a Langmuir curve fitted at half coverage: verification in Python

```python
# Result under test: irreversible two-site uptake, dtheta/dx = (1-theta)^2,
# compared with a first-order Langmuir uptake curve, theta = 1-exp(-a x), that is
# made to agree with it at theta = 1/2 only. The true exposure for theta = 0.99 is
# 99 ln2/ln100 (about 15) times the exposure predicted by the Langmuir curve.
# theta: filled fraction of site pairs; x = s0*(impinging molecules per area)/N;
# s0: sticking probability on the empty surface; N: site pairs per area.
# Example: HF splitting on alumina, F to an Al site and H to a neighbouring O site.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def dose_to(rate, target, x_max=5000.0):
    """Reduced exposure at which dtheta/dx = rate(theta) reaches target."""
    def hit(x, y):
        return y[0] - target
    hit.terminal = True
    sol = solve_ivp(lambda x, y: [rate(y[0])], (0.0, x_max), [0.0],
                    method="DOP853", events=hit, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.t_events[0][0] if len(sol.t_events[0]) else np.inf


def two_site_dose(theta):
    return theta / (1 - theta)


def langmuir_dose(theta, a):
    return -np.log(1 - theta) / a


def dose_ratio(theta):
    r = theta / (1 - theta)
    return np.log(2) * r / np.log1p(r)


# ---- Both laws and their ratio, against direct integration of the rate laws
def second_order(th):
    return (1 - th)**2


half_numeric = dose_to(second_order, 0.5)
a_fit = brentq(lambda a: dose_to(lambda th: a * (1 - th), 0.5) - half_numeric,
               0.2, 2.0)
assert abs(a_fit - np.log(2)) < 1e-6
targets = [0.1, 0.5, 0.9, 0.99, 0.999]
for target in targets:
    x_two = dose_to(second_order, target)
    x_one = dose_to(lambda th: a_fit * (1 - th), target)
    assert abs(x_two / two_site_dose(target) - 1) < 1e-5
    assert abs(x_one / langmuir_dose(target, np.log(2)) - 1) < 1e-5
    assert abs(x_two / x_one / dose_ratio(target) - 1) < 1e-5
assert np.all(np.diff(dose_ratio(np.linspace(0.001, 0.9999, 2000))) > 0)
x99 = two_site_dose(0.99)
x99_langmuir = langmuir_dose(0.99, np.log(2))
assert 14.5 < x99 / x99_langmuir < 15.5

# Coverage really reached after the Langmuir exposure
theta_short = x99_langmuir / (1 + x99_langmuir)
run = solve_ivp(lambda x, y: [(1 - y[0])**2], (0, x99_langmuir), [0.0],
                rtol=1e-10, atol=1e-12)
assert abs(run.y[0, -1] - theta_short) < 1e-7

# Other reading of the fit: equal uptake rates at half coverage
a_rate = second_order(0.5) / (1 - 0.5)
ratio_rate_fit = x99 / langmuir_dose(0.99, a_rate)
assert abs(x99 / dose_to(lambda th: a_rate * (1 - th), 0.99)
           / ratio_rate_fit - 1) < 1e-5

# ---- Example in engineering units (round parameters)
torr = const.torr
pressure_torr, temperature = 0.05, 523.0
pairs_nm2, s0 = 5.0, 1.0e-3
mass_u = 1.008 + 18.998
mass = mass_u * const.atomic_mass
kT = const.k * temperature
kT_eV = kT / const.e
flux = pressure_torr * torr / np.sqrt(2 * np.pi * mass * kT)
v_scale = np.sqrt(kT / mass)
mean_u = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
flux_kinetic = pressure_torr * torr / kT * v_scale * mean_u
assert abs(flux / flux_kinetic - 1) < 1e-8
flux_nm2 = flux * 1e-18
k_rate = s0 * flux_nm2 / pairs_nm2
dose_unit = pressure_torr / k_rate          # Torr s per unit of x

# Only the time integral of pressure matters: pressure rising over 0.1 s
rise, t_end = 0.1, 1.0
ramp = solve_ivp(lambda t, y: [k_rate * (1 - np.exp(-t / rise)) * (1 - y[0])**2],
                 (0, t_end), [0.0], rtol=1e-10, atol=1e-12)
x_ramp = k_rate * quad(lambda t: 1 - np.exp(-t / rise), 0, t_end)[0]
assert abs(ramp.y[0, -1] - x_ramp / (1 + x_ramp)) < 1e-7


# ---- Neglected effect 1: immobile fragments (random filling of neighbour pairs)
def fill_immobile(neighbours):
    """Exposures of successive adsorption events; row i: O neighbours of Al i."""
    n_al, z = neighbours.shape
    al = np.repeat(np.arange(n_al), z)
    ox = neighbours.ravel()
    arrival = rng.exponential(z, size=al.size)   # each pair struck at rate 1/z
    order = np.argsort(arrival)
    al_free, ox_free = [True] * n_al, [True] * n_al
    events = []
    for i, j, x in zip(al[order].tolist(), ox[order].tolist(),
                       arrival[order].tolist()):
        if al_free[i] and ox_free[j]:
            al_free[i] = ox_free[j] = False
            events.append(x)
    return np.array(events)


n_chain = 60000
idx = np.arange(n_chain)
chain = np.stack([idx, (idx + 1) % n_chain], axis=1)
jam_chain = len(fill_immobile(chain)) / n_chain
assert abs(jam_chain - (1 - np.exp(-2))) < 0.006   # known exact chain result

side = 300                                   # checkerboard of Al and O sites
row, col = np.indices((side, side))
is_al = (row + col) % 2 == 0
label = np.zeros((side, side), dtype=int)
label[is_al] = np.arange(is_al.sum())
label[~is_al] = np.arange((~is_al).sum())
ra, ca = row[is_al], col[is_al]
square = np.stack([label[(ra + dr) % side, (ca + dc) % side]
                   for dr, dc in ((1, 0), (-1, 0), (0, 1), (0, -1))], axis=1)
n_al = len(square)
events = fill_immobile(square)
jam_square = len(events) / n_al
x_half_immobile = events[n_al // 2 - 1]
assert jam_square < 0.95

# Complete proton mixing, the limit of very fast hopping: F stays, H is redistributed
# at random over all O sites of the lattice between short doses
al_free = np.ones(n_al, dtype=bool)
ox_free = np.ones(n_al, dtype=bool)
dx, x_now, filled = 0.05, 0.0, 0
x_half_mobile = None
while filled < 0.99 * n_al and x_now < 300:
    tries = int(dx * n_al)
    i_try = rng.integers(n_al, size=tries)
    j_try = square[i_try, rng.integers(4, size=tries)]
    good = al_free[i_try] & ox_free[j_try]
    for i, j in zip(i_try[good], j_try[good]):
        if al_free[i] and ox_free[j]:
            al_free[i] = ox_free[j] = False
            filled += 1
    x_now += tries / n_al
    if x_half_mobile is None and filled >= 0.5 * n_al:
        x_half_mobile = x_now
    ox_free = rng.permutation(ox_free)
x99_mobile = x_now
# about 450 empty pairs remain: statistical spread near 3 percent, plus step error
assert abs(x99_mobile / x99 - 1) < 0.12
assert abs(x_half_mobile - 1) < 0.08

# ---- Neglected effect 2: more O sites than Al sites (theta: filled fraction of Al)
# x keeps the s0 of equal site numbers; initial sticking is then (1 + excess)*s0
excess = 0.05


def excess_dose(theta, d):
    return np.log((1 + d - theta) / ((1 + d) * (1 - theta))) / d


for target in (0.5, 0.99):
    direct = dose_to(lambda th: (1 - th) * (1 + excess - th), target)
    assert abs(direct / excess_dose(target, excess) - 1) < 1e-5
x99_excess = excess_dose(0.99, excess)
x_half_excess = excess_dose(0.5, excess)
ratio_excess = x99_excess / (x_half_excess * np.log(100) / np.log(2))


# ---- Neglected effect 3: pairwise desorption, rate nu exp(-E/kT) theta^2
def desorption_dose(theta, beta):
    b = np.sqrt(beta)
    return np.arctanh(b * theta / (1 - theta)) / b


beta_test = 5e-5
direct = dose_to(lambda th: (1 - th)**2 - beta_test * th**2, 0.99)
assert abs(direct / desorption_dose(0.99, beta_test) - 1) < 1e-5
beta_block = 1 / x99**2
assert np.isinf(dose_to(lambda th: (1 - th)**2 - 1.1 * beta_block * th**2, 0.99))
nu, barrier = 1e13, 2.0
beta_example = nu * np.exp(-barrier / kT_eV) / k_rate
longer_percent = 100 * (desorption_dose(0.99, beta_example) / x99 - 1)
beta_one = brentq(lambda b: desorption_dose(0.99, b) / x99 - 1.01,
                  1e-8, 0.9 * beta_block)
barrier_one = kT_eV * np.log(nu / (k_rate * beta_one))
barrier_block = kT_eV * np.log(nu / (k_rate * beta_block))
assert barrier_block < barrier_one < barrier

# ---- Neglected effect 4: first-order loss of filled pairs
gamma_block = 0.01**2 / 0.99
assert np.isfinite(dose_to(lambda th: (1 - th)**2 - 0.9 * gamma_block * th, 0.99))
assert np.isinf(dose_to(lambda th: (1 - th)**2 - 1.1 * gamma_block * th, 0.99))
lifetime_min = 1 / (gamma_block * k_rate)

# ---- Output
print(f"Fitted Langmuir constant a (per unit x): {a_fit:.4f}")
print(f"Two-site x at 50 percent: {two_site_dose(0.5):.3f}")
print(f"Two-site x at 99 percent: {x99:.3f}")
print(f"Langmuir x at 99 percent: {x99_langmuir:.3f}")
for target in targets:
    print(f"Exposure ratio true/Langmuir at theta={target}: {dose_ratio(target):.3f}")
print(f"True coverage after Langmuir exposure: {theta_short:.4f}")
print(f"Ratio at 99 percent if rates are matched instead: {ratio_rate_fit:.2f}")
print(f"HF pressure: {pressure_torr} Torr")
print(f"Temperature: {temperature} K")
print(f"HF mass: {mass_u:.3f} u")
print(f"Site pairs: {pairs_nm2} per nm2")
print(f"Initial sticking probability: {s0}")
print(f"HF flux: {flux_nm2:.4e} per nm2 per s")
print(f"Rate constant k: {k_rate:.3f} per s")
print(f"Exposure for 50 percent: {dose_unit:.4e} Torr s")
print(f"True exposure for 99 percent: {x99 * dose_unit:.4f} Torr s")
print(f"Langmuir exposure for 99 percent: {x99_langmuir * dose_unit:.5f} Torr s")
print(f"Time for 50 percent: {1 / k_rate:.4f} s")
print(f"True time for 99 percent: {x99 / k_rate:.3f} s")
print(f"Langmuir time for 99 percent: {x99_langmuir / k_rate:.4f} s")
print(f"Al sites in lattice simulation: {n_al}")
print(f"Immobile fragments, jamming coverage: {jam_square:.3f}")
print(f"Immobile fragments, x at 50 percent: {x_half_immobile:.3f}")
print(f"Complete proton mixing, simulated x at 50 percent: {x_half_mobile:.2f}")
print(f"Complete proton mixing, simulated x at 99 percent: {x99_mobile:.1f}")
print(f"Relative excess of O sites: {excess}")
print(f"With excess, x at 50 percent: {x_half_excess:.4f}")
print(f"With excess, x at 99 percent: {x99_excess:.2f}")
print(f"With excess, ratio true/Langmuir at 99 percent: {ratio_excess:.2f}")
print(f"Desorption prefactor: {nu:.1e} per s")
print(f"Chosen desorption barrier: {barrier} eV")
print(f"Extra exposure from desorption: {longer_percent:.2e} percent")
print(f"Barrier at which desorption adds 1 percent: {barrier_one:.3f} eV")
print(f"Barrier below which 99 percent is unreachable: {barrier_block:.3f} eV")
print(f"Shortest pair lifetime allowing 99 percent: {lifetime_min:.1f} s")
print("tests ok")
```

Printed output:

```
Fitted Langmuir constant a (per unit x): 0.6931
Two-site x at 50 percent: 1.000
Two-site x at 99 percent: 99.000
Langmuir x at 99 percent: 6.644
Exposure ratio true/Langmuir at theta=0.1: 0.731
Exposure ratio true/Langmuir at theta=0.5: 1.000
Exposure ratio true/Langmuir at theta=0.9: 2.709
Exposure ratio true/Langmuir at theta=0.99: 14.901
Exposure ratio true/Langmuir at theta=0.999: 100.243
True coverage after Langmuir exposure: 0.8692
Ratio at 99 percent if rates are matched instead: 10.75
HF pressure: 0.05 Torr
Temperature: 523.0 K
HF mass: 20.006 u
Site pairs: 5.0 per nm2
Initial sticking probability: 0.001
HF flux: 1.7171e+05 per nm2 per s
Rate constant k: 34.341 per s
Exposure for 50 percent: 1.4560e-03 Torr s
True exposure for 99 percent: 0.1441 Torr s
Langmuir exposure for 99 percent: 0.00967 Torr s
Time for 50 percent: 0.0291 s
True time for 99 percent: 2.883 s
Langmuir time for 99 percent: 0.1935 s
Al sites in lattice simulation: 45000
Immobile fragments, jamming coverage: 0.907
Immobile fragments, x at 50 percent: 0.927
Complete proton mixing, simulated x at 50 percent: 1.05
Complete proton mixing, simulated x at 99 percent: 102.3
Relative excess of O sites: 0.05
With excess, x at 50 percent: 0.9304
With excess, x at 99 percent: 34.86
With excess, ratio true/Langmuir at 99 percent: 5.64
Desorption prefactor: 1.0e+13 per s
Chosen desorption barrier: 2.0 eV
Extra exposure from desorption: 5.08e-03 percent
Barrier at which desorption adds 1 percent: 1.763 eV
Barrier below which 99 percent is unreachable: 1.604 eV
Shortest pair lifetime allowing 99 percent: 288.3 s
tests ok
```
